# Schwenke coefficients, effective exponents and shifted cardinal numbers in two-point extrapolation: verification in Python

```python
"""
Result under test: for one fixed pair of cardinal numbers X < Y, the three
two-point extrapolations of the correlation energy
    Schwenke:  E_lim = E_X + F (E_Y - E_X),          F > 1
    exponent:  E_n = E_lim + B n**(-alpha),          alpha > 0
    shift:     E_n = E_lim + C (n + a)**(-3),        a > -X
are the same one-parameter family, with closed conversions between F, alpha, a.
Away from the pair the last two laws differ.
Limits "from the definition" come from solving the two linear equations for
limit and amplitude; the closed conversions are tested against them.
Example: frozen-core density-fitted MP2 correlation energies of CO.
"""
import numpy as np
import sympy as sp
from scipy.optimize import brentq, minimize_scalar
from pyscf import gto, scf, mp, df, lib

lib.num_threads(1)


# ---------- limits from the definition of each law ----------
def power_law(alpha):
    return lambda n: float(n) ** (-alpha)


def shifted_law(a):
    return lambda n: (n + a) ** (-3.0)


def solve_law(law, pair, energies):
    """Return the limit and a function predicting the energy at any n."""
    x, y = pair
    scale = law(x)
    matrix = np.array([[1.0, 1.0], [1.0, law(y) / scale]])
    limit, amplitude = np.linalg.solve(matrix, np.array(energies))
    return limit, lambda n: limit + amplitude * law(n) / scale


def solved_F(law, pair):
    return -solve_law(law, pair, (0.0, -1.0))[0]


# ---------- closed conversions ----------
def alpha_from_F(F, pair):
    return np.log(F / (F - 1)) / np.log(pair[1] / pair[0])


def a_from_F(F, pair):
    x, y = pair
    return (y - x) / ((F / (F - 1)) ** (1 / 3) - 1) - x


def a_from_alpha(alpha, pair):
    x, y = pair
    return (y - x) / ((y / x) ** (alpha / 3) - 1) - x


def alpha_from_a(a, pair):
    x, y = pair
    return 3 * np.log((y + a) / (x + a)) / np.log(y / x)


def root_a(F, pair):
    """Shift found numerically, without the closed conversion."""
    return brentq(lambda a: solved_F(shifted_law(a), pair) - F,
                  -pair[0] + 1e-6, 200.0, xtol=1e-12)


# ---------- conversions and sensitivities on several pairs ----------
step = 1e-4
for pair in [(2, 3), (3, 4), (4, 5), (2, 4)]:
    x, y = pair
    for alpha in (1.5, 2.4, 3.0, 3.7, 5.0):
        F = solved_F(power_law(alpha), pair)
        a = root_a(F, pair)
        assert abs(alpha_from_F(F, pair) - alpha) < 1e-9
        assert abs(a_from_F(F, pair) - a) < 1e-8
        assert abs(a_from_alpha(alpha, pair) - a) < 1e-8
        assert abs(alpha_from_a(a, pair) - alpha) < 1e-8
        slope_alpha = (solved_F(power_law(alpha + step), pair)
                       - solved_F(power_law(alpha - step), pair)) / (2 * step)
        slope_a = (solved_F(shifted_law(a + step), pair)
                   - solved_F(shifted_law(a - step), pair)) / (2 * step)
        assert abs(slope_alpha + F * (F - 1) * np.log(y / x)) < 1e-6
        assert abs(slope_a - 3 * F * (F - 1) * (y - x)
                   / ((x + a) * (y + a))) < 1e-6
    # slope of alpha against a at a = 0, alpha found numerically
    numeric_alpha = [brentq(lambda p: solved_F(power_law(p), pair)
                            - solved_F(shifted_law(s), pair), 1, 6, xtol=1e-13)
                     for s in (-step, step)]
    slope = (numeric_alpha[1] - numeric_alpha[0]) / (2 * step)
    assert abs(slope + 3 * (1 / x - 1 / y) / np.log(y / x)) < 1e-6

# monotone one-to-one ranges, approaching F = 1 and F = infinity
F_alpha = np.array([solved_F(power_law(p), (3, 4))
                    for p in np.geomspace(0.01, 40, 80)])
F_shift = np.array([solved_F(shifted_law(s - 3), (3, 4))
                    for s in np.geomspace(0.01, 1000, 80)])
assert np.all(np.diff(F_alpha) < 0) and np.all(np.diff(F_shift) > 0)
assert F_alpha[0] > 300 and 1 < F_alpha[-1] < 1.0001
assert F_shift[-1] > 300 and 1 < F_shift[0] < 1.0001

# expansion of F for neighbouring cardinal numbers, h = 1/(X + a)
h = sp.symbols("h", positive=True)
series_F = sp.series(1 / (1 - (1 + h) ** (-3)), h, 0, 2).removeO()
assert sp.simplify(series_F - ((1 / h + 2) / 3 + 2 * h / 9)) == 0

# ---------- where the equivalence ends ----------
for alpha in (2.2, 2.8, 3.4, 4.5):
    F = solved_F(power_law(alpha), (3, 4))
    a = root_a(F, (3, 4))
    lim_p, predict_p = solve_law(power_law(alpha), (3, 4), (0.0, -1.0))
    lim_s, predict_s = solve_law(shifted_law(a), (3, 4), (0.0, -1.0))
    assert abs(lim_p - lim_s) < 1e-8
    for n, side in [(2, 1), (3.5, -1), (5, 1), (6, 1)]:
        excess = (predict_s(n) - lim_s) - (predict_p(n) - lim_p)
        assert np.sign(excess) == -side * np.sign(a)
    # transfer to the next pair
    change = solved_F(shifted_law(a), (4, 5)) - solved_F(power_law(alpha), (4, 5))
    assert np.sign(change) == -np.sign(a)
    # local exponent of the shifted law
    n = 4.0
    law = shifted_law(a)
    local = -(np.log(law(n * np.exp(step))) - np.log(law(n * np.exp(-step)))) \
        / (2 * step)
    assert abs(local - 3 * n / (n + a)) < 1e-5
    # doubling both cardinal numbers doubles the shift at fixed alpha
    small = root_a(solved_F(power_law(alpha), (2, 3)), (2, 3))
    large = root_a(solved_F(power_law(alpha), (4, 6)), (4, 6))
    assert abs(large - 2 * small) < 1e-8


# ---------- CO: singlet-pair and triplet-pair MP2 energies ----------
BOND = 2.13  # bohr, chosen
N_CORE, N_OCC = 2, 7


def build_co(basis):
    return gto.M(atom=[["C", (0, 0, 0)], ["O", (0, 0, BOND)]], unit="Bohr",
                 basis=basis, verbose=0)


def pair_energies(basis):
    mol = build_co(basis)
    mf = scf.RHF(mol).density_fit(auxbasis="cc-pv5z-jkfit")
    mf.chkfile = None
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    factors = lib.unpack_tril(
        df.incore.cholesky_eri(mol, auxbasis="cc-pv5z-ri"))
    occ = mf.mo_coeff[:, N_CORE:N_OCC]
    vir = mf.mo_coeff[:, N_OCC:]
    half = np.tensordot(factors, occ, axes=([1], [0]))      # aux, ao, i
    b = np.tensordot(half, vir, axes=([1], [0]))            # aux, i, a
    e_occ = mf.mo_energy[N_CORE:N_OCC]
    e_vir = mf.mo_energy[N_OCC:]
    singlet = triplet = 0.0
    for i in range(len(e_occ)):
        for j in range(len(e_occ)):
            k = b[:, i, :].T @ b[:, j, :]
            gap = e_occ[i] + e_occ[j] - e_vir[:, None] - e_vir[None, :]
            singlet += np.sum((k + k.T) ** 2 / gap) / 4
            triplet += 3 * np.sum((k - k.T) ** 2 / gap) / 4
    return np.array([singlet, triplet]), mol.nao


# conventional MP2 without density fitting checks the energy routine
mf_check = scf.RHF(build_co("cc-pvdz"))
mf_check.chkfile = None
mf_check.conv_tol = 1e-10
mf_check.kernel()
e_conventional = mp.MP2(mf_check, frozen=N_CORE).kernel()[0]
e_fitted = pair_energies("cc-pvdz")[0].sum()
# tolerance covers the density-fitting error
assert abs(e_conventional - e_fitted) < 1e-4

parts, sizes = {}, {}
for n, name in [(3, "cc-pvtz"), (4, "cc-pvqz"), (5, "cc-pv5z")]:
    parts[n], sizes[n] = pair_energies(name)
total = {n: parts[n].sum() for n in parts}
assert total[3] > total[4] > total[5]

# reference limit: singlet pairs n**-3, triplet pairs n**-5, from n = 4, 5
reference_parts = np.array([
    solve_law(power_law(p), (4, 5), (parts[4][m], parts[5][m]))[0]
    for m, p in enumerate((3, 5))])
reference = reference_parts.sum()

# calibrate the pair (3, 4)
pair = (3, 4)
increment = total[4] - total[3]
F_co = (reference - total[3]) / increment
assert F_co > 1
alpha_co, a_co = alpha_from_F(F_co, pair), a_from_F(F_co, pair)
energies = (total[3], total[4])
alpha_root = brentq(lambda p: solve_law(power_law(p), pair, energies)[0]
                    - reference, 0.5, 15, xtol=1e-12)
a_root = brentq(lambda s: solve_law(shifted_law(s), pair, energies)[0]
                - reference, -2.999, 100, xtol=1e-12)
assert abs(alpha_root - alpha_co) < 1e-7 and abs(a_root - a_co) < 1e-7
limit_p, predict_p = solve_law(power_law(alpha_co), pair, energies)
limit_s, predict_s = solve_law(shifted_law(a_co), pair, energies)
assert abs(limit_p - reference) < 1e-10 and abs(limit_s - reference) < 1e-10
limit_cubic = solve_law(power_law(3), pair, energies)[0]

# each parameter transferred unchanged to the pair (4, 5)
next_energies = (total[4], total[5])
transfer_F = total[4] + F_co * (total[5] - total[4])
transfer_alpha = solve_law(power_law(alpha_co), (4, 5), next_energies)[0]
transfer_a = solve_law(shifted_law(a_co), (4, 5), next_energies)[0]
assert abs(transfer_F - transfer_alpha) > 1e-5

# ---------- calibration on two members: singlet and triplet energies ----------
d = parts[4] - parts[3]
t = reference_parts - parts[3]
F_members = t / d
assert np.all(F_members > 1)
alpha_members = alpha_from_F(F_members, pair)
F_fit = np.dot(d, t) / np.dot(d, d)


def squared_error(law):
    misses = [1000 * (solve_law(law, pair, (parts[3][m], parts[4][m]))[0]
                      - reference_parts[m]) for m in range(2)]
    return np.dot(misses, misses)


alpha_fit = minimize_scalar(lambda p: squared_error(power_law(p)),
                            bounds=(1, 10), method="bounded",
                            options={"xatol": 1e-9}).x
a_fit = minimize_scalar(lambda s: squared_error(shifted_law(s)),
                        bounds=(-2.9, 15), method="bounded",
                        options={"xatol": 1e-9}).x
# a minimum is located only to about the square root of machine precision
assert abs(alpha_fit - alpha_from_F(F_fit, pair)) < 1e-4
assert abs(a_fit - a_from_F(F_fit, pair)) < 1e-4
F_of_mean_alpha = solved_F(power_law(alpha_members.mean()), pair)
assert F_of_mean_alpha < F_members.mean()

# ---------- printed numbers ----------
print(f"CO bond length: {BOND:.2f} bohr")
for n in (3, 4, 5):
    print(f"n={n}: basis functions {sizes[n]}, MP2 correlation {total[n]:.6f} Eh")
    print(f"n={n}: singlet {parts[n][0]:.6f} Eh, triplet {parts[n][1]:.6f} Eh")
print(f"reference singlet limit: {reference_parts[0]:.6f} Eh")
print(f"reference triplet limit: {reference_parts[1]:.6f} Eh")
print(f"reference total limit: {reference:.6f} Eh")
print(f"E_4 - E_3: {1000 * increment:.3f} mEh")
print(f"E_ref - E_3: {1000 * (reference - total[3]):.3f} mEh")
print(f"calibrated F, pair (3,4): {F_co:.5f}")
print(f"residual ratio q = F/(F-1): {F_co / (F_co - 1):.5f}")
print(f"cube root of q: {(F_co / (F_co - 1)) ** (1 / 3):.5f}")
print(f"equivalent alpha: {alpha_co:.5f}")
print(f"equivalent shift a: {a_co:.5f}")
print(f"limit from alpha: {limit_p:.6f} Eh")
print(f"limit from a: {limit_s:.6f} Eh")
print(f"plain cubic F, pair (3,4): {solved_F(power_law(3), pair):.5f}")
print(f"plain cubic limit, pair (3,4): {limit_cubic:.6f} Eh")
print(f"plain cubic minus reference: {1000 * (limit_cubic - reference):.3f} mEh")
print(f"dF/dalpha at calibration: {-F_co * (F_co - 1) * np.log(4 / 3):.5f}")
print(f"dF/da at calibration: "
      f"{3 * F_co * (F_co - 1) / ((3 + a_co) * (4 + a_co)):.5f}")
print(f"dalpha/da at a=0, pair (3,4): {-0.25 / np.log(4 / 3):.5f}")
print(f"large-s estimate of F, s=3: {float(series_F.subs(h, sp.Rational(1, 3))):.5f}")
print(f"n=5 predicted by alpha law: {predict_p(5):.6f} Eh")
print(f"n=5 predicted by shifted law: {predict_s(5):.6f} Eh")
print(f"alpha law minus computed, n=5: {1000 * (predict_p(5) - total[5]):.4f} mEh")
print(f"shifted law minus computed, n=5: {1000 * (predict_s(5) - total[5]):.4f} mEh")
print(f"(4,5) limit, F transferred: {transfer_F:.6f} Eh")
print(f"(4,5) limit, alpha transferred: {transfer_alpha:.6f} Eh")
print(f"(4,5) limit, a transferred: {transfer_a:.6f} Eh")
for p in [(2, 3), (3, 4), (4, 5)]:
    print(f"alpha=2.5, pair {p}: F {solved_F(power_law(2.5), p):.5f}, "
          f"a {a_from_alpha(2.5, p):.5f}")
print(f"singlet: F {F_members[0]:.5f}, alpha {alpha_members[0]:.5f}")
print(f"triplet: F {F_members[1]:.5f}, alpha {alpha_members[1]:.5f}")
print(f"least-squares F: {F_fit:.5f}")
print(f"least-squares alpha: {alpha_fit:.4f}")
print(f"least-squares a: {a_fit:.4f}")
print(f"mean of the two F: {F_members.mean():.5f}")
print(f"mean of the two alpha: {alpha_members.mean():.5f}")
print(f"F converted from mean alpha: {F_of_mean_alpha:.5f}")
print("all assertions hold")
```

It prints:

```
CO bond length: 2.13 bohr
n=3: basis functions 60, MP2 correlation -0.354894 Eh
n=3: singlet -0.219737 Eh, triplet -0.135157 Eh
n=4: basis functions 110, MP2 correlation -0.380781 Eh
n=4: singlet -0.240280 Eh, triplet -0.140500 Eh
n=5: basis functions 182, MP2 correlation -0.391479 Eh
n=5: singlet -0.249356 Eh, triplet -0.142123 Eh
reference singlet limit: -0.258879 Eh
reference triplet limit: -0.142913 Eh
reference total limit: -0.401792 Eh
E_4 - E_3: -25.887 mEh
E_ref - E_3: -46.898 mEh
calibrated F, pair (3,4): 1.81166
residual ratio q = F/(F-1): 2.23204
cube root of q: 1.30687
equivalent alpha: 2.79098
equivalent shift a: 0.25866
limit from alpha: -0.401792 Eh
limit from a: -0.401792 Eh
plain cubic F, pair (3,4): 1.72973
plain cubic limit, pair (3,4): -0.399671 Eh
plain cubic minus reference: 2.121 mEh
dF/dalpha at calibration: -0.42303
dF/da at calibration: 0.31788
dalpha/da at a=0, pair (3,4): -0.86901
large-s estimate of F, s=3: 1.74074
n=5 predicted by alpha law: -0.390521 Eh
n=5 predicted by shifted law: -0.390632 Eh
alpha law minus computed, n=5: 0.9584 mEh
shifted law minus computed, n=5: 0.8465 mEh
(4,5) limit, F transferred: -0.400162 Eh
(4,5) limit, alpha transferred: -0.403860 Eh
(4,5) limit, a transferred: -0.403597 Eh
alpha=2.5, pair (2, 3): F 1.56958, a 0.48767
alpha=2.5, pair (3, 4): F 1.94985, a 0.69123
alpha=2.5, pair (4, 5): F 2.33882, a 0.89319
singlet: F 1.90530, alpha 2.58664
triplet: F 1.45163, alpha 4.05855
least-squares F: 1.87656
least-squares alpha: 2.6459
least-squares a: 0.4623
mean of the two F: 1.67847
mean of the two alpha: 3.32259
F converted from mean alpha: 1.62466
all assertions hold
```
